# Fitting the Tersoff Si–C attraction factor to a formation enthalpy

## Problem

In the Tersoff potential the energy of a set of atoms is

$$E=\tfrac12\sum_i\sum_{j\ne i}V_{ij},\qquad V_{ij}=f_C(r_{ij})\left[A\,e^{-\lambda r_{ij}}-b_{ij}B\,e^{-\mu r_{ij}}\right].$$

The cutoff $f_C$ is 1 for $r<R$, equals $\tfrac12+\tfrac12\cos[\pi(r-R)/(S-R)]$ for $R<r<S$, and is 0 for $r>S$. The bond order depends on the surroundings of atom $i$:

$$b_{ij}=\chi_{ij}\left(1+\beta_i^{n_i}\zeta_{ij}^{n_i}\right)^{-1/(2n_i)},\qquad \zeta_{ij}=\sum_{k\ne i,j}f_C(r_{ik})\,g_i(\theta_{ijk}),$$

$$g_i(\theta)=1+\frac{c_i^2}{d_i^2}-\frac{c_i^2}{d_i^2+(h_i-\cos\theta)^2}.$$

Here $\theta_{ijk}$ is the angle at atom $i$ between the bonds to $j$ and $k$. For unlike atoms, $\lambda$ and $\mu$ are arithmetic means of the elemental values, while $A$, $B$, $R$ and $S$ are geometric means. The factor $\chi_{ij}$ is 1 for like atoms. For Si–C it is an unknown number $\chi$.

| | Si | C |
|---|---|---|
| $A$, $B$ (eV) | 1830.8, 471.18 | 1393.6, 346.74 |
| $\lambda$, $\mu$ (Å⁻¹) | 2.4799, 1.7322 | 3.4879, 2.2119 |
| $\beta$ | 1.1000×10⁻⁶ | 1.5724×10⁻⁷ |
| $n$ | 0.78734 | 0.72751 |
| $c$, $d$ | 100390, 16.217 | 38049, 4.3484 |
| $h$ | −0.59825 | −0.57058 |
| $R$, $S$ (Å) | 2.7, 3.0 | 1.8, 2.1 |

The measured formation enthalpy of zinc-blende SiC is roughly $\Delta H=-0.7$ eV per formula unit (−68 kJ/mol). Take it as relative to silicon and diamond, and identify it at first with the difference of static lattice energies. Find $\chi$, and state when the answer holds.

## Hints

1. In a tetrahedral crystal every angle between two bonds of one atom has $\cos\theta=-1/3$. What does $\zeta$ depend on if only nearest neighbours are in range?
2. $V_{\rm SiC}$ and $V_{\rm CSi}$ differ, because each uses the bond order of its own first atom. Count both.
3. Let the bond length relax for each $\chi$. At the minimum, one exponential can be eliminated.
4. After solving, compare the second-neighbour distance with all the cutoffs, including the Si–Si one.

## Solution

**Bond orders.** Assume that the four nearest neighbours lie inside $R$ and all others outside $S$. For a given bond, three other neighbours contribute to $\zeta$, each with $f_C=1$ and $\cos\theta=-1/3$. Hence $\zeta_i=3g_i(-1/3)$, written with the cosine as argument. It does not change when the crystal is scaled uniformly.

For silicon $\zeta=30673.6$, so $\beta\zeta=0.03374$ and $(\beta\zeta)^n=0.0694$. Therefore

$$b_{\rm Si}=(1.0694)^{-1/(2\times0.78734)}=0.9583.$$

For carbon $\zeta=681712$, and the same steps give $b_{\rm C}=0.8838$. These values exclude $\chi$. Their mean is $\bar b=(b_{\rm Si}+b_{\rm C})/2=0.92103$.

**Energy against bond length.** One formula unit has four directed bonds from Si to C and four from C to Si. With the prefactor ½,

$$E(r)=\tfrac12\left[4V_{\rm SiC}+4V_{\rm CSi}\right]
=2\left[2Ae^{-\lambda r}-\chi(b_{\rm Si}+b_{\rm C})Be^{-\mu r}\right],$$

$$E(r)=4\left[Ae^{-\lambda r}-\chi\bar bBe^{-\mu r}\right].$$

For an element, one atom has four directed bonds. Its energy is thus $2[Ae^{-\lambda r}-bBe^{-\mu r}]$ with the element's own parameters.

**Relaxation.** The derivative vanishes when

$$\lambda Ae^{-\lambda r}=\mu\chi\bar bBe^{-\mu r}
\quad\Rightarrow\quad
r_*=\frac{1}{\lambda-\mu}\ln\frac{\lambda A}{\mu\chi\bar bB}.$$

Since $\lambda>\mu$, the repulsive term dominates the derivative for $r<r_*$ and the attractive term for $r>r_*$. The slope changes from negative to positive, so this is a minimum.

The stationarity condition also gives $\chi\bar bBe^{-\mu r_*}=(\lambda/\mu)Ae^{-\lambda r_*}$. Inserting this in $E$, the cohesive energy $D=-E(r_*)$ is

$$D=4A\left(\frac{\lambda}{\mu}-1\right)e^{-\lambda r_*},\qquad
e^{-\lambda r_*}=\left(\frac{\mu\chi\bar bB}{\lambda A}\right)^{\lambda/(\lambda-\mu)}.$$

All dependence on $\chi$ is now in one power. With $D_1$ the value at $\chi=1$,

$$D(\chi)=D_1\,\chi^{\lambda/(\lambda-\mu)}.$$

**Enthalpy balance.** The energy of the compound is $-D$, and that of the separated elements is $-(D_{\rm Si}+D_{\rm C})$. Thus

$$\Delta H=-D(\chi)+D_{\rm Si}+D_{\rm C}.$$

Solving for $D(\chi)$ and raising to the inverse power $(\lambda-\mu)/\lambda=1-\mu/\lambda$,

$$\boxed{\chi=\left(\frac{D_{\rm Si}+D_{\rm C}-\Delta H}{D_1}\right)^{1-\mu/\lambda}}$$

**Numbers.** The elemental form of the same minimum, with prefactor 2 instead of 4, gives:

- silicon: bond 2.352 Å, $D_{\rm Si}=4.6296$ eV per atom;
- diamond: bond 1.544 Å, $D_{\rm C}=7.3705$ eV per atom.

The mixed parameters are $A=1597.31$ eV, $B=404.20$ eV, $\lambda=2.98390$ Å⁻¹ and $\mu=1.97205$ Å⁻¹. At $\chi=1$,

$$r_1=\frac{1}{1.01185}\ln\frac{2.98390\times1597.31}{1.97205\times0.92103\times404.20}=1.8487\ \text{Å},$$

$$D_1=4(1597.31)(0.5131)\,e^{-2.98390\times1.8487}=13.181\ \text{eV}.$$

The formation energy would then be $12.000-13.181=-1.181$ eV. The mixing rules alone overbind SiC relative to the target, so $\chi$ must be below 1. The required cohesive energy is $4.6296+7.3705+0.70=12.700$ eV, and

$$\chi=\left(\frac{12.700}{13.181}\right)^{0.3391}=0.9875.$$

A root search on the full lattice sum, with its cutoffs and angular terms and a numerically relaxed bond length, gives the same value, 0.987472. This confirms the algebra. For the static crystal, the accuracy of $\chi$ is then set by the input; thermal motion is treated in the second variation.

**Sensitivity.** Taking the logarithm of the boxed result and differentiating,

$$\frac{d\chi}{d\Delta H}=-\frac{\chi(1-\mu/\lambda)}{D}=-\frac{0.9875\times0.3391}{12.700}=-0.0264\ \text{eV}^{-1}.$$

A spread of ±0.05 eV in the rough input gives $\chi$ from 0.9862 to 0.9888, so 0.987 is a sensible statement of the result. In the other direction the dependence is steep: the exponent $\lambda/(\lambda-\mu)=2.949$ means that a 1% change in $\chi$ moves the formation energy by about 0.37 eV, more than half of $\Delta H$. A table of $\chi$ therefore needs three or four decimals.

The limit $\Delta H=0$ gives $\chi=(12.000/13.181)^{0.3391}=0.969$. Below this value, within the range of the formula, the model compound is higher in energy than its separated elements.

**Validity.** The fitted bond length is $r_*=1.861$ Å, inside $R_{\rm SiC}=2.2045$ Å. Second neighbours are at $\sqrt{8/3}\,r_*=3.039$ Å. They are like atoms, so the elemental cutoffs apply: 2.1 Å for C–C and 3.0 Å for Si–Si. The second condition holds narrowly. It requires

$$r_*>\frac{3.0}{\sqrt{8/3}}=1.837\ \text{Å},$$

which, through the expression for $r_*$, means $\chi<1.0118$. The elements also satisfy their conditions: their second neighbours are at 3.841 Å in silicon and 2.521 Å in diamond.

A linear compression of 1.29% brings the SiC crystal to the edge of this window. At $r=1.80$ Å, with $\chi$ held fixed, the full lattice sum lies 1.44 eV per formula unit above the nearest-neighbour formula. The difference arises because silicon second neighbours, now 2.94 Å apart, have entered the Si–Si cutoff. They raise $\zeta$ and so weaken the Si–C bonds, which costs 1.96 eV; their direct attraction returns only 0.52 eV. These three numbers belong to the cosine form of $f_C$; a quintic smooth step between the same $R$ and $S$ gives a difference of about 1.0 eV. The difference grows continuously from zero at the edge of the window, because the cutoff is smooth, but it grows quickly. The nearest-neighbour formula therefore fails beyond about 1.3% linear compression, and the steep rise of the full model there is an effect of its cutoff, not a property of real SiC. In a scan of uniformly scaled zinc-blende crystals from 1.50 to 2.50 Å, the lowest energy is at 1.860 Å, which agrees with the fitted minimum. The scan does not compare other crystal structures.

**Quantities that were not fitted.** The lattice constant is $a=4r_*/\sqrt3=4.298$ Å. For the bulk modulus, differentiate $E$ twice and use stationarity:

$$E''=4\left[\lambda^2Ae^{-\lambda r_*}-\mu^2\chi\bar bBe^{-\mu r_*}\right]
=4A\lambda(\lambda-\mu)e^{-\lambda r_*}=\lambda\mu D.$$

The volume per formula unit is $V=a^3/4=16r^3/(3\sqrt3)$, so $dV/dr=3V/r$. At the minimum,

$$K=V\frac{d^2E}{dV^2}=\frac{r_*^2E''}{9V}=\frac{\sqrt3\,\lambda\mu D}{48\,r_*}=232\ \text{GPa}.$$

**The real crystal.** For cubic SiC, the measured lattice constant is roughly 4.36 Å and the bulk modulus roughly 220 GPa, so the model crystal is slightly too small and its bulk modulus is reasonable. This agreement does not extend automatically to the other elastic constants. Real Si–C bonds are partly ionic, whereas this potential has no charges. Fitting $\chi$ absorbs the effect of ionicity on one energy, but not on other properties. For example, the long-range field in the real crystal splits the zone-centre optical modes, at roughly 24 and 29 THz; the model has a single frequency there, 30.2 THz. In the harmonic approximation, lattice vibrations move $\chi$ by less than 0.001; the second variation gives the calculation and its limit.

## Variation 1: a different value of χ

*A published value of χ for this potential is 0.9776. What formation energy does it imply?*

Use the power law in the forward direction:

$$D=13.181\times0.9776^{2.949}=12.329\ \text{eV},\qquad
\Delta H=12.000-12.329=-0.329\ \text{eV}$$

per formula unit. This is about half the target used above. The bond is slightly longer, because $r_*=r_1-\ln\chi/(\lambda-\mu)=1.871$ Å.

The normalization of the enthalpy matters here. The target $-0.70$ eV per formula unit equals $-0.35$ eV per atom. If $-0.35$ is inserted in the boxed formula, which expects a value per formula unit, the result is $\chi=0.9782$, close to the tabulated number. This numerical proximity does not establish how the tabulated value was obtained. It does show that a factor of two in the normalization shifts $\chi$ by about 0.009, several times the effect of the assumed input spread.

## Variation 2: enthalpy at room temperature

*Correct the static energy for lattice vibrations at 298.15 K.*

In the harmonic approximation a mode of angular frequency $\omega$ has energy

$$\hbar\omega\left[\frac12+\frac{1}{e^{\hbar\omega/k_BT}-1}\right].$$

Summing over the modes of the same potential, with $\chi=0.9875$ held fixed in SiC, gives 0.2841 eV per SiC formula unit, 0.0981 eV per silicon atom and 0.2138 eV per diamond atom. The formation term is

$$\Delta U_{\rm vib}=0.2841-0.0981-0.2138=-0.0278\ \text{eV},$$

of which $-0.0200$ eV is zero-point energy. At 1 atm the $pV$ term is about $-4\times10^{-6}$ eV and can be dropped. Since $\Delta H=\Delta E_{\rm static}+\Delta U_{\rm vib}$, the static target becomes

$$\Delta E_{\rm static}=-0.70+0.0278=-0.672\ \text{eV},$$

and the boxed formula gives $\chi=0.9867$, a change of $-0.0007$. In this approximation vibrations supply part of the stability, so the static bonds need to supply less.

The approximation has a limit here. It uses the curvature at the energy minimum, where silicon second neighbours in SiC lie only 0.039 Å outside the Si–Si cutoff. At 298 K the harmonic modes themselves make that distance fluctuate by about 0.05 Å (root mean square), so some pairs enter the cutoff, where the energy is no longer harmonic. Averaged over the unchanged harmonic motion, the cutoff terms would cost about 0.15 eV per formula unit, but the crystal avoids most of this by expanding. Short classical dynamics of the full potential at zero pressure and 298 K gives $a\approx4.32$ Å and an anharmonic formation term of $-0.007$ to $-0.010$ eV (64- and 216-atom cells). This lowers $\chi$ by a further 0.0002 to 0.0003; quantum motion, which is larger, is not included in that estimate. The shift of $-0.0007$ is thus the harmonic result, not the full thermal correction for this potential.

The reference state of carbon gives a shift of similar size. If the input were measured relative to graphite, and diamond lies roughly 0.02 eV per atom higher, the enthalpy relative to diamond would be 0.02 eV more negative. Applied to the original static fit, this raises $\chi$ by 0.0005. This shift and the harmonic correction are both smaller than the effect of the ±0.05 eV input spread.

## Numbers as computed

```
Si: A=1830.8 eV, B=471.18 eV, lam=2.4799, mu=1.7322 1/A
Si: beta=1.1000e-06, n=0.78734, c=1.0039e+05, d=16.217
Si: h=-0.59825, R=2.7 A, S=3.0 A
Si: zeta=30673.6, bond order=0.958303
C: A=1393.6 eV, B=346.74 eV, lam=3.4879, mu=2.2119 1/A
C: beta=1.5724e-07, n=0.72751, c=38049, d=4.3484
C: h=-0.57058, R=1.8 A, S=2.1 A
C: zeta=681712.2, bond order=0.883754
Si-C: A=1597.311 eV, B=404.199 eV
Si-C: lam=2.98390, mu=1.97205 1/A
Si-C: R=2.2045 A, S=2.5100 A
mean Si-C bond order without chi: 0.921028
silicon: bond 2.3521 A, cohesive energy 4.6296 eV/atom
diamond: bond 1.5440 A, cohesive energy 7.3705 eV/atom
SiC at chi=1: bond 1.8487 A, D_1 13.1812 eV/formula unit
SiC formation energy at chi=1: -1.1811 eV/formula unit
input formation enthalpy: -0.70 eV/formula unit = -68 kJ/mol
required SiC cohesive energy: 12.7001 eV/formula unit
exponent lam/(lam-mu): 2.94895; from lattice sums 2.94895
exponent 1-mu/lam: 0.33910
chi, closed form: 0.987472
chi, lattice sum and root search: 0.987472
d chi / d enthalpy: -0.02637 1/eV; numerical -0.02637 1/eV
fitted bond length: 1.8611 A; lattice constant 4.2981 A
second-neighbour distance: 3.0392 A
smallest bond length in validity window: 1.8371 A
linear compression to window edge: 1.29 percent
largest chi for closed form: 1.01177
lattice sum minus formula at bond 1.84 A: -1.1e-14 eV/formula unit
lattice sum minus formula at bond 1.80 A: 1.4409 eV/formula unit
lowest bond length in scan 1.50 to 2.50 A: 1.860 A
lowest energy in scan: -12.7001 eV/formula unit
bulk modulus: 232.1 GPa; from lattice sum 232.1 GPa
bulk modulus from sound speeds: 232.1 GPa
SiC zone-centre optical frequency: 30.17 THz
formation energy at tabulated chi 0.9776: -0.3292 eV/formula unit
chi if -0.35 eV/atom is misread per formula unit: 0.97816
vibrational energy at 298.15 K, SiC: 0.2841 eV/formula unit
vibrational energy at 298.15 K, silicon: 0.0981 eV/atom
vibrational energy at 298.15 K, diamond: 0.2138 eV/atom
zero-point formation term: -0.0200 eV/formula unit
vibrational formation term at 298.15 K: -0.0278 eV/formula unit
chi after vibrational correction: 0.98674; change -0.00073
pV formation term at 1 atm: -3.7e-06 eV/formula unit
chi change for graphite offset 0.02 eV (rough): 0.00053
chi range for input spread +/-0.05 eV: 0.98615 to 0.98879
```
